# In-plane hole masses of an infinite well and their sign

## What scaling and symmetry fix

A hole is confined to a layer of width $L$ by impenetrable walls and moves freely in the plane with wave number $k$. Its kinetic energy is quadratic in the momentum components, and $L$ is the only length in the problem. In Hartree atomic units ($\hbar=m_e=1$), measuring $z$ in units of $L$ and $k$ in units of $1/L$ makes every energy take the form

$$E(k)=\frac{1}{L^2}\,F(kL).$$

If $F$ starts as $F(0)+\tfrac12 c\,(kL)^2$, the coefficient of $k^2/2$ in $E$ is $c$, and $L$ has cancelled. The in-plane mass of a subband therefore cannot depend on the well width. It depends on the subband number and the band parameters. This holds only while $L$ is the sole scale: a finite barrier or a split-off gap brings in another one, and the mass then varies with the width.

The model below is symmetric under rotations about the well normal, so the mass is isotropic. Inversion and time reversal make every level a doublet, and no term linear in $k$ appears unless different levels coincide at $k=0$. What remains is to find the number $c$. It differs from the bulk inverse mass because a wall converts heavy holes into light ones.

## The model

Hole energies are counted upward from the bulk band edge. In the spherical Luttinger model

$$H=\tfrac12\left[\left(\gamma_1+\tfrac52\gamma\right)\mathbf k^2-2\gamma(\mathbf k\cdot\mathbf J)^2\right],\qquad 0<\gamma<\gamma_1/2,$$

where $\mathbf J$ is a spin $3/2$. All four envelopes vanish at $z=\pm a$, with $L=2a$. Cubic warping, the split-off band, strain and wall penetration are left out.

Spin projection $\pm3/2$ along the wave vector gives the bulk heavy hole and $\pm1/2$ the light hole:

$$\frac1{m_h}=\gamma_1-2\gamma,\qquad \frac1{m_l}=\gamma_1+2\gamma,\qquad \nu=\sqrt{m_l/m_h}<1 .$$

Take $\mathbf k=(k,0,p)$ with $p=-i\,d/dz$. Then

$$(\mathbf k\cdot\mathbf J)^2=k^2J_x^2+p^2J_z^2+kp\,(J_xJ_z+J_zJ_x).$$

The diagonal elements of $J_x^2$ are $3/4$ for $J_z=\pm3/2$ and $7/4$ for $J_z=\pm1/2$. The diagonal parts of $H$ are therefore

$$H_{\pm3/2}=\frac{p^2}{2m_h}+\frac{\gamma_1+\gamma}{2}k^2,\qquad H_{\pm1/2}=\frac{p^2}{2m_l}+\frac{\gamma_1-\gamma}{2}k^2 .$$

The element of $J_xJ_z+J_zJ_x$ between projections $s$ and $s'$ is $(s+s')(J_x)_{ss'}$. It equals $2\cdot\sqrt3/2=\sqrt3$ between $3/2$ and $1/2$, and zero between $1/2$ and $-1/2$. The coupling of $3/2$ to $1/2$ is thus

$$V=-\sqrt3\,\gamma k\,p .$$

The pair $-1/2,-3/2$ has the same coupling with opposite sign. Finally, $J_x^2$ couples $3/2$ to $-1/2$, and $1/2$ to $-3/2$, with strength $-\tfrac{\sqrt3}{2}\gamma k^2$.

At $k=0$ the projections separate. Subband $n$ of branch $b$ (heavy or light) has $K=n\pi/L$ and energy $K^2/2m_b$; it is called HH$n$ or LH$n$. Let $o$ denote the other branch, and let $q$ be its wave number at the same energy:

$$\frac{q^2}{m_o}=\frac{K^2}{m_b},\qquad \theta=qa=\begin{cases} n\pi\nu/2 & \text{heavy}\\ n\pi/(2\nu)& \text{light.}\end{cases}$$

Both derivations lead to

$$\boxed{\;\frac{m_b}{m_\parallel}=1+\frac32\,\frac{T_n(\theta)}{\theta},\qquad T_n=\begin{cases}\cot\theta & n\text{ odd}\\ -\tan\theta & n\text{ even}\end{cases}\;}$$

This is exact for the curvature at $k=0$ within the model: no expansion in $\gamma$ is made. It is not the full dispersion.

## First derivation: the admixed envelope

Let $\psi$ be the real normalized envelope of subband $n$: $a^{-1/2}\cos Kz$ for odd $n$, $a^{-1/2}\sin Kz$ for even $n$. In double signs the upper one refers to a heavy subband. Suppose first that no level of branch $o$ with opposite envelope parity has the same energy.

The $k^2$ coupling does not affect the mass. Its matrix element is proportional to the overlap of two sine-type envelopes, so it vanishes unless their numbers agree. The states it then joins have different energies, and the resulting shift is of order $k^4$. Two successive couplings linear in $k$ cannot join the members of a doublet either: $3/2$ to $-3/2$ needs three unit steps, and the step from $1/2$ to $-1/2$ has zero strength. Hence the $k^2$ energy consists of the diagonal term and the second-order shift from $V$.

To first order in $k$, the admixed envelope $\varphi$ obeys

$$\left(\frac{K^2}{2m_b}-\frac{p^2}{2m_o}\right)\varphi=V\psi=i\sqrt3\,\gamma k\,\psi',\qquad \varphi(\pm a)=0.$$

Since $p^2\psi'=K^2\psi'$, the bracket multiplies $\psi'$ by $\tfrac12K^2(1/m_b-1/m_o)=\mp2\gamma K^2$. A particular solution is therefore $\mp(i\sqrt3k/2K^2)\psi'$. It does not vanish at the walls, where $\psi'$ is largest. The missing piece is a free wave of the other branch:

$$\varphi=\mp\frac{i\sqrt3\,k}{2K^2}\,(\psi'-\chi),\qquad \chi''=-q^2\chi,\qquad \chi(\pm a)=\psi'(\pm a).$$

The wave $\chi$ is the boundary mixing. The shift follows by one partial integration, whose end terms vanish because $\psi(\pm a)=0$:

$$\Delta E_2=\int\psi V\varphi\,dz=i\sqrt3\gamma k\int\psi\varphi'\,dz=-i\sqrt3\gamma k\int\psi'\varphi\,dz .$$

Inserting $\varphi$, and using $(-i)(\mp i)=\mp1$ and $\int\psi'^2dz=K^2$, gives

$$\Delta E_2=\mp\frac{3\gamma k^2}{2K^2}\left[K^2-\int\psi'\chi\,dz\right].$$

The first part joins the diagonal term:

$$\frac{k^2}{2}\left(\gamma_1\pm\gamma\mp3\gamma\right)=\frac{k^2}{2}(\gamma_1\mp2\gamma)=\frac{k^2}{2m_b}.$$

Without the free wave $\chi$, the in-plane mass would be the bulk mass. All the deviation comes from the walls.

For the remaining integral, $\psi'''=-K^2\psi'$ gives

$$(K^2-q^2)\int\psi'\chi\,dz=\int(\psi'\chi''-\psi'''\chi)\,dz=\big[\psi'\chi'-\psi''\chi\big]_{-a}^{a}.$$

At the walls $\psi''=-K^2\psi=0$ and $\psi'=\chi$. The product $\chi\chi'$ is odd, so the bracket equals $2\chi(a)\chi'(a)$. Here $\chi(a)^2=\psi'(a)^2=K^2/a$. For odd $n$, $\psi'$ is odd, $\chi\propto\sin qz$ and $\chi'(a)/\chi(a)=q\cot\theta$. For even $n$, $\chi\propto\cos qz$ and the ratio is $-q\tan\theta$. In both cases

$$(K^2-q^2)\int\psi'\chi\,dz=\frac{2K^2}{a}\,q\,T_n .$$

The definition of $q$ gives $K^2-q^2=m_oK^2(1/m_o-1/m_b)=\pm4\gamma m_oK^2$. The two double signs cancel in the wall part of the shift:

$$\pm\frac{3\gamma k^2}{2K^2}\cdot\frac{2K^2qT_n}{a(\pm4\gamma m_oK^2)}=\frac{3k^2}{4a}\,\frac{q}{m_oK^2}\,T_n=\frac{k^2}{2m_b}\cdot\frac{3T_n}{2\theta}.$$

The last step uses $q/(m_oK^2)=1/(m_bq)$ and $\theta=qa$. Adding $k^2/2m_b$ gives the boxed result.

## Second derivation: matching bulk waves

Now start from solutions inside the well at a given energy $E$ and in-plane wave number $k$. The bulk bands are isotropic, so

$$E=\frac{q_h^2+k^2}{2m_h}=\frac{q_l^2+k^2}{2m_l}$$

defines the two normal wave numbers without approximation. No perturbed level is assumed; the levels appear when combinations of these waves vanish at the walls.

Couplings that change $J_z$ by one contain one $p$, and those that change it by two contain none. The envelopes in the order $3/2,1/2,-1/2,-3/2$ can therefore be taken with parities (even, odd, even, odd) or (odd, even, odd, even). In each class there are two heavy and two light waves, and four conditions at $z=a$; those at $-a$ follow by parity.

Choose the two heavy waves so that each contains just one of the components $\pm3/2$, and the two light waves so that each contains just one of $\pm1/2$. This is possible at small $k$ because each branch is doubly degenerate. In the $4\times4$ determinant of wall values, entries linking $3/2$ with $1/2$, or $-1/2$ with $-3/2$, are of order $k$. Entries linking the pair $\{3/2,1/2\}$ to the pair $\{-1/2,-3/2\}$ are of order $k^2$ or zero. A product in the determinant that leaves one pair must also return, so it is of order $k^4$. Through order $k^2$ the determinant is thus a product of two $2\times2$ determinants.

Consider the pair $3/2$ (even), $1/2$ (odd). A heavy wave has components $\cos q_hz$ and $\alpha\sin q_hz$. The equation for the $1/2$ component, to leading order, is

$$\frac{q_h^2}{2}\left(\frac1{m_h}-\frac1{m_l}\right)\alpha=-i\sqrt3\,\gamma kq_h
\quad\Rightarrow\quad \alpha=\frac{i\sqrt3\,k}{2q_h},$$

because the bracket is $-4\gamma$. A light wave has components $\beta\cos q_lz$ and $\sin q_lz$. The equation for the $3/2$ component is

$$2\gamma q_l^2\,\beta=i\sqrt3\,\gamma kq_l\quad\Rightarrow\quad\beta=\frac{i\sqrt3\,k}{2q_l}.$$

Vanishing of the $2\times2$ determinant, $\cos q_ha\,\sin q_la-\alpha\beta\,\sin q_ha\,\cos q_la=0$, becomes

$$\cos q_ha\,\sin q_la+\frac{3k^2}{4q_hq_l}\sin q_ha\,\cos q_la=0 .\tag{A}$$

For the pair with parities (odd, even), both $\alpha$ and $\beta$ change sign, their product does not, and

$$\sin q_ha\,\cos q_la+\frac{3k^2}{4q_hq_l}\cos q_ha\,\sin q_la=0 .\tag{B}$$

The other two components give the same conditions, which accounts for the double degeneracy.

A heavy subband with odd $n$ belongs to (A). Put $q_ha=n\pi/2+\delta$ with $\delta$ of order $k^2$. Then $\cot q_ha\approx-\delta$, and dividing (A) by $\sin q_ha\sin q_la$ gives

$$\delta=\frac{3k^2}{4Kq}\cot\theta .$$

Since $q_h=K+\delta/a$, the energy is

$$E=\frac{K^2+2K\delta/a+k^2}{2m_h}=\frac{K^2}{2m_h}+\frac{k^2}{2m_h}\left[1+\frac{3\cot\theta}{2qa}\right].$$

For even $n$, (B) gives $\tan q_ha\approx\delta=-(3k^2/4Kq)\tan\theta$, so $\cot\theta$ is replaced by $-\tan\theta$. Conditions (A) and (B) turn into each other when $q_h$ and $q_l$ are interchanged. The light subbands therefore obey the same formula with $m_l$ in front, odd $n$ coming from (B) and even $n$ from (A). This is again the boxed result.

## What each derivation assumes

The first derivation needs a separated level. Its parabola is useful while the coupling $V$ between levels is small compared with their spacing. It needs neither the bulk dispersion at finite $k$ nor the bulk spinors. The second needs a uniform layer in which the bulk waves are known, and here it uses the isotropy of the model. It does not need a separated level in advance.

The difference matters at a resonance, where HH$n$ and LH$m$ coincide, $n\nu=m$, with $n+m$ odd. Then $T_n$ diverges and no mass exists. Conditions (A) and (B) remain valid. Let $\delta_h$ and $\delta_l$ be the small changes of $q_ha$ and $q_la$, and let $K_h,K_l$ be the two unperturbed wave numbers. Both conditions reduce to

$$\delta_h\delta_l=\frac{3k^2}{4K_hK_l}.$$

To first order the common energy change is $\Delta E=K_h\delta_h/(m_ha)=K_l\delta_l/(m_la)$. Multiplying the two forms gives

$$\Delta E=\pm\frac{\sqrt3\,k}{L\sqrt{m_hm_l}} .$$

The levels separate linearly. For $\gamma_1=10$, $\gamma=3$, HH2 and LH1 coincide, and the slope times $L$ is $\sqrt3\sqrt{4\cdot16}=13.856$ atomic units.

If $n+m$ is even, the coinciding levels are harmless. In (A) and (B) they belong to different factors, so the factorization alone does not settle the matter, but the first derivation does: parity forbids the linear coupling, the $k^2$ coupling vanishes for $n\ne m$, and no pair of linear steps joins the two states. The formula stays finite and holds.

## Where the mass is negative

For HH2, $\theta=\pi\nu$. If $\nu<1/2$, then $0<\theta<\pi/2$ and $\tan\theta>\theta$, so

$$\frac{m_h}{m_\parallel}=1-\frac32\frac{\tan\theta}{\theta}<-\frac12 .$$

The hole energy falls as $k$ leaves zero. The cause is level repulsion. The shift $\Delta E_2$ can also be written as a sum of $|V_{mn}|^2/(E_n-E_m)$ over light levels of opposite parity. For $\nu<1/2$ all of them, from LH1 upward, lie above HH2 and push it down by more than the diagonal term raises it.

For larger $\nu$ another subband takes over. Let $j\ge2$ and $(j-1)/j<\nu<j/(j+1)$, and consider HH$(j+1)$ and LH$(j-1)$. Write their angles as $j\pi/2-x$ and $j\pi/2-y$, with $x=\pi u/2$ and $y=\pi v/2$. From the definitions of $\theta$,

$$j-u=(j+1)\nu,\qquad j-v=(j-1)/\nu,\qquad (j-u)(j-v)=j^2-1,$$

and both $u$ and $v$ lie between $0$ and $1/j$. For even and odd $j$ alike, $T=-\cot x$ and $T=-\cot y$ respectively. The mass of HH$(j+1)$ is negative if

$$F(x)=\tfrac32\cot x+x>\tfrac{j\pi}2,$$

and that of LH$(j-1)$ if $F(y)$ satisfies the same inequality. $F$ decreases, since $F'=1-\tfrac32/\sin^2x<0$, so it suffices to examine the smaller of $x,y$ at its largest possible value.

With $s=\sqrt{j^2-1}$, the product relation shows that the smaller of $u,v$ is at most $j-s$. For $0<x\le\pi/2$,

$$\cot x=\frac1x-2x\sum_{r\ge1}\frac1{r^2\pi^2-x^2}\ \ge\ \frac1x-\frac{4x}{\pi^2},$$

because the sum grows with $x$ and equals $2/\pi^2$ at $x=\pi/2$, where the cotangent vanishes. At $u=j-s$ one has $1/u=j+s$, so

$$\cot\frac{\pi u}{2}\ge\frac2\pi\left(\frac1u-u\right)=\frac{4s}\pi .$$

The condition to be met there is $\tfrac32\cot(\pi u/2)>\pi(j-u)/2=\pi s/2$. It holds because $6s/\pi>\pi s/2$, that is, $12>\pi^2$.

Hence for every $\nu$ between 0 and 1, except the resonances $\nu=j/(j+1)$ with $j\ge1$, at least one subband has negative mass. At those exceptions HH$(j+1)$ and LH$j$ coincide, and the lower branch falls linearly. As $\nu$ approaches 1, $j$ grows without bound, so the subbands in question lie ever farther from the band edge, where the model no longer describes a real well. The two candidates share the work: at $\nu=0.52$ the ratio $m_b/m_\parallel$ is $-3.09$ for LH1 and $0.26$ for HH3, while at $\nu=0.64$ it is $0.26$ for LH1 and $-2.94$ for HH3.

Two limits at fixed $n$ show the range of behaviour. As $\gamma\to0$, $\nu\to1$, $\theta\to n\pi/2$ and $T_n\to0$, so every mass tends to $1/\gamma_1$. As $\gamma\to\gamma_1/2$, the bulk heavy mass diverges and $\theta\to0$ for heavy subbands. For odd $n$, $T_n/\theta\to1/\theta^2$ and

$$\frac1{m_\parallel}\to\frac{3}{2m_h\theta^2}=\frac{6}{n^2\pi^2m_l},$$

which is finite although $1/m_h$ vanishes: it comes entirely from the light wave admixed at the walls, and it falls as $1/n^2$. For heavy subbands with even $n$ the inverse mass approaches $-1/(2m_h)$ and tends to zero from below.

## A worked well

Take round model parameters $\gamma_1=7$, $\gamma=2.5$ and $L=200$ bohr (10.6 nm). Then $m_h=1/2$, $m_l=1/12$ and $\nu=\sqrt{1/6}=0.408$. For HH2,

$$\theta=\pi\nu=1.28255,\qquad T_2=-\tan\theta=-3.37263,$$
$$\frac{m_h}{m_\parallel}=1-\frac{1.5\times3.37263}{1.28255}=-2.944,\qquad m_\parallel=\frac{0.5}{-2.944}=-0.170 .$$

The lowest seven subbands follow in the same way:

| Subband | Edge (mHa) | $m_b/m_\parallel$ | $m_\parallel$ ($m_e$) |
|---|---:|---:|---:|
| HH1 | 0.247 | 4.133 | 0.121 |
| HH2 | 0.987 | −2.944 | −0.170 |
| LH1 | 1.480 | 1.457 | 0.057 |
| HH3 | 2.221 | 0.713 | 0.702 |
| HH4 | 3.948 | 1.380 | 0.362 |
| LH2 | 5.922 | −0.218 | −0.382 |
| HH5 | 6.169 | 8.211 | 0.061 |

HH1 is about four times lighter in the plane than a bulk heavy hole. LH2 is also negative. Its diagonal term is positive, and the levels HH1 and HH3 below it push it upward, so the downward curvature must come from heavy levels above it, of which HH5 is the nearest, 0.247 mHa away. These upper rows describe the four-band model only. LH2 and HH5 lie more than 160 meV from the band edge. If a split-off band is added 0.34 eV away, as in GaAs, the LH2 edge drops to 4.83 mHa, its mass becomes $+0.14$, and the HH5 mass rises to 0.27. HH1 keeps 0.121, and HH2 moves to $-0.152$ ($-0.091$ at $L=100$ bohr, $-0.165$ at $L=400$ bohr).

A negative mass describes the start of the dispersion. To follow HH2 further, the full four-component Hamiltonian was diagonalized in a basis of 26 polynomials vanishing at the walls. The second-lowest doublet has its minimum at $kL=1.44$, or $k=0.0072$ bohr$^{-1}$. It lies 0.057 mHa (1.55 meV) below the $k=0$ edge. At $kL=0.5$ the parabola predicts a drop of $5.889\times0.5^2/(2\times200^2)$ hartree, or 0.0184 mHa. The diagonalization gives 0.0160 mHa, so the parabola overstates the drop by about 15% of the diagonalized value. In an electron energy diagram, where hole energies are reversed, this subband has its maximum on a ring of finite $k$. Both the ring and the label of the subband rest on the spherical approximation. With cubic GaAs parameters ($\gamma_1=6.98$, $\gamma_2=2.06$, $\gamma_3=2.93$) and a [001] well of the same width, the masses along the normal give $\nu=0.508$. LH1 then lies just below HH2 and is the one with negative mass. The ring is also warped, with a depth of 0.349 mHa along [10] and 0.331 mHa along [11].
